\section*{When the floating voltage of a symmetric three-terminal junction cannot be positive}

\section{A case that can be seen through}

Two side terminals, L and R, are held at voltages $+V$ and $-V$, with $V>0$. A third terminal, C, floats: it draws no current, and its voltage $V_C$ is measured from the midpoint of the other two. An electron has charge $-e$ with $e>0$, so the electrochemical potentials are
\begin{equation}
\mu_L=\mu_0-eV,\qquad \mu_R=\mu_0+eV,\qquad \mu_C=\mu_0-eV_C .
\label{mu}
\end{equation}
A positive voltage means a low electron energy.

Let the temperature be nearly zero, and let an electron pass between C and either side with probability 1 if its energy exceeds $\mu_0$ and 0 otherwise. Terminal L is filled only up to $\mu_0-eV$, so it sends nothing to C. Terminal R sends electrons from an energy window of width $eV$. Terminal C sends electrons from a window of width $\mu_C-\mu_0$ to each of two sides. Zero net flow requires
\begin{equation}
2(\mu_C-\mu_0)=eV,\qquad\text{hence}\qquad V_C=-\frac V2 .
\end{equation}
Reversing the bias exchanges L and R and leaves $V_C$ negative. Energetic electrons pass to C more easily, so the terminal that supplies them pulls $\mu_C$ upwards.

\section{Assumptions and the zero-current condition}

Transport through the junction is coherent and elastic, with electrons moving in a mean potential. Each terminal emits a thermal distribution at the common temperature $\theta>0$. Write $f(E)=1/(1+e^{E/k\theta})$ and $f_j=f(E-\mu_j)$. Let $T_{ij}(E)$ be the transmission from $j$ to $i$, summed over modes, at the actual operating voltages.

Terminal C has $N_C$ modes and total reflection $R_{CC}$. With a factor 2 for spin, the net particle flow out of reservoir C is
\begin{equation}
J_C=\frac2h\int dE\,\big[(N_C-R_{CC})f_C-T_{CL}f_L-T_{CR}f_R\big].
\end{equation}
Unitarity of the scattering matrix fixes the sum over all origins of electrons arriving in C: $R_{CC}+T_{CL}+T_{CR}=N_C$. Replacing $N_C-R_{CC}$ gives
\begin{equation}
J_C=\frac2h\int dE\,\big[T_{CL}(f_C-f_L)+T_{CR}(f_C-f_R)\big]=0 .
\label{zero}
\end{equation}
Time-reversal symmetry was not used, and direct transmission between L and R has dropped out.

Mirror symmetry does not by itself make $T_{CL}$ and $T_{CR}$ equal under bias. Without a magnetic field it says that $T_{CL}$ at $(V,V_C)$ equals $T_{CR}$ at $(-V,V_C)$. Equality at one and the same bias is a separate assumption.

\section{The theorem}

\paragraph{Theorem 1.} Let $T_{CL}=T_{CR}=T(E)$ at the operating point. Let $T$ be non-decreasing and not identically zero, fall off at low energy fast enough to be integrable there, and grow no faster than a power at high energy. Then, for $V\neq0$,
\begin{equation}
-|V|<V_C<0 ,
\end{equation}
and $V_C=0$ for $V=0$.

\paragraph{Lemma.} Define
\begin{equation}
G(\mu)=\int T(E)f(E-\mu)\,dE,\qquad g(\mu)=\frac{dG}{d\mu}.
\end{equation}
Then $g$ is positive and strictly increasing.

\emph{Proof.} Since $\partial_\mu f(E-\mu)=-f'(E-\mu)$, the substitution $E=\mu+\xi$ gives
\begin{equation}
g(\mu)=\int T(\mu+\xi)\,[-f'(\xi)]\,d\xi .
\label{g}
\end{equation}
The weight $-f'$ is positive everywhere, so $g>0$. Raising $\mu$ cannot lower $T(\mu+\xi)$, so $g$ cannot decrease. If $g(\mu_1)=g(\mu_2)$ with $\mu_1<\mu_2$, then $T(\mu_1+\xi)=T(\mu_2+\xi)$ for almost every $\xi$. A non-decreasing function with this periodicity is constant, and a non-zero constant is not integrable at low energy. Hence $g$ increases strictly. $\square$

\emph{Proof of Theorem 1.} With equal transmissions, (\ref{zero}) becomes
\begin{equation}
2G(\mu_C)=G(\mu_0+eV)+G(\mu_0-eV).
\label{mean}
\end{equation}
Put $u=e|V|>0$. Writing each difference of $G$ as an integral of $g$,
\begin{align}
2G(\mu_C)-2G(\mu_0)
&=[G(\mu_0+u)-G(\mu_0)]-[G(\mu_0)-G(\mu_0-u)]\nonumber\\
&=\int_0^u\big[g(\mu_0+s)-g(\mu_0-s)\big]ds>0 .
\end{align}
Because $G$ is increasing, $\mu_C>\mu_0$, which is $V_C<0$. The right side of (\ref{mean}) is also less than $2G(\mu_0+u)$, so $\mu_C<\mu_0+u$ and $V_C>-|V|$. For $V=0$, (\ref{mean}) gives $\mu_C=\mu_0$. $\square$

\paragraph{Remark 1: what is needed of $T$.} The proof compares values of $g$ between $\mu_0-u$ and $\mu_0+u$. For $V_C\le0$ it is enough that the thermally averaged transmission $g$ be non-decreasing there. If $g$ is non-increasing there, the inequality reverses and $V_C\ge0$. If $T$ is treated as constant, the differences in (\ref{zero}) still converge and give $2\mu_C=\mu_L+\mu_R$, hence $V_C=0$.

A lattice shows both signs. Join three identical chains with hopping amplitude $-t$ to one site of zero energy. A chain has $E=-2t\cos k$, self-energy $\Sigma=-te^{ik}$ and broadening $\Gamma=2t\sin k$. The central Green function is $1/(E-3\Sigma)=1/[t(\cos k+3i\sin k)]$, so
\begin{equation}
T=\frac{\Gamma^2}{|E-3\Sigma|^2}=\frac{4\sin^2k}{\cos^2k+9\sin^2k}=\frac{4}{\cot^2k+9}.
\end{equation}
It rises for $E<0$ and falls for $E>0$. With $eV=0.5t$ and $k\theta=0.02t$, the computed $eV_C$ is $-0.0135t$ at $\mu_0=-t$ and $+0.0135t$ at $\mu_0=+t$.

\section{Two limits of the voltage}

\paragraph{Small bias.} Let $x=\mu_C-\mu_0$, and keep $T$ fixed as $V$ varies. Expanding both sides of (\ref{mean}) about $\mu_0$,
\begin{equation}
2G(\mu_0)+2g(\mu_0)x+\dots=2G(\mu_0)+g'(\mu_0)(eV)^2+\dots
\end{equation}
The terms linear in $V$ cancel on the right. Thus $x$ is of order $V^2$, and the omitted terms are of order $V^4$. Since $V_C=-x/e$,
\begin{equation}
V_C\simeq-\frac{eV^2}{2}\,\frac{g'(\mu_0)}{g(\mu_0)} .
\label{small}
\end{equation}

\paragraph{Sharp step at any temperature.} For $T=0$ below $\mu_0$ and $T=1$ above it, direct integration gives
\begin{equation}
G(\mu)=\int_{\mu_0}^{\infty}\frac{dE}{1+e^{(E-\mu)/k\theta}}
=k\theta\ln\!\big[1+e^{(\mu-\mu_0)/k\theta}\big].
\end{equation}
Set $v=eV/k\theta$ and $y=(\mu_C-\mu_0)/k\theta$. Exponentiating (\ref{mean}),
\begin{equation}
(1+e^y)^2=(1+e^v)(1+e^{-v})=2+2\cosh v=4\cosh^2(v/2).
\end{equation}
Taking the positive root and using $V_C=-k\theta y/e$,
\begin{equation}
V_C=-\frac{k\theta}{e}\ln\!\left[2\cosh\frac{eV}{2k\theta}-1\right].
\end{equation}
For $e|V|\gg k\theta$ the logarithm tends to $e|V|/2k\theta$, and $V_C\to-|V|/2$, the opening result. For small bias the bracket is $1+v^2/4$, so $V_C\simeq-eV^2/4k\theta$. This agrees with (\ref{small}), because here $g=1/2$ and $g'=-f'(0)=1/4k\theta$.

\section{Transmissions that differ under bias}

Define $S=(T_{CL}+T_{CR})/2$ and $D=(T_{CL}-T_{CR})/2$. Inserting $T_{CL}=S+D$ and $T_{CR}=S-D$ in (\ref{zero}), the terms $Df_C$ cancel:
\begin{equation}
\int S\,(2f_C-f_L-f_R)\,dE=\int D\,(f_L-f_R)\,dE .
\label{SD}
\end{equation}

\paragraph{Theorem 2.} Let $V>0$, let $S$ satisfy the conditions placed on $T$ in Theorem 1, and let $D\le0$ at all energies. Then $V_C<0$.

\emph{Proof.} Since $\mu_L<\mu_R$, we have $f_L-f_R<0$, and the right side of (\ref{SD}) is non-negative. With $G_S$ built from $S$, therefore, $2G_S(\mu_C)\ge G_S(\mu_L)+G_S(\mu_R)>2G_S(\mu_0)$, and $\mu_C>\mu_0$. $\square$

The condition $D\le0$ says that the side at negative voltage couples to C at least as well as the other. The opposite case can reverse the sign. In a mirror-symmetric junction without magnetic field $D$ is odd in $V$. If it starts linearly in $V$, its product with $f_L-f_R$ is of order $V^2$, the same order as (\ref{small}). It cannot be dropped on the ground that the bias is small.

\paragraph{Proposition: barriers that follow the bias.} Let $T$ be as in Theorem 1 and suppose
\begin{equation}
T_{CL}=T(E+\varepsilon-bx),\qquad T_{CR}=T(E-\varepsilon-bx),
\end{equation}
with $x=\mu_C-\mu_0$ and $0\le b\le1$. Then for $V>0$ the voltage $V_C$ is negative, zero or positive according as $\varepsilon$ is less than, equal to or greater than $eV/2$.

Here $\varepsilon$ lowers the left barrier and raises the right one, while $b$ is the fraction of the central potential followed by both.

\emph{Proof.} In each term of (\ref{zero}), shift the integration variable so that the argument of $T$ becomes $E$. The flow $J_C$ is then $2/h$ times
\begin{align}
K(x)={}&G(\mu_0+\varepsilon+(1-b)x)+G(\mu_0-\varepsilon+(1-b)x)\nonumber\\
&-G(\mu_0+\varepsilon-eV-bx)-G(\mu_0-\varepsilon+eV-bx).
\label{K}
\end{align}
Its derivative is $(1-b)$ times a sum of two positive values of $g$, plus $b$ times another such sum, so $K$ increases. At $x=eV$ no side distribution exceeds $f_C$, and $K>0$; at $x=-eV$ the reverse holds, and $K<0$. There is thus one root, and its sign is opposite to that of $K(0)$.

Let $H(z)=G(\mu_0+z)+G(\mu_0-z)$. It is even, and $H'(z)=g(\mu_0+z)-g(\mu_0-z)>0$ for $z>0$. Hence $K(0)=H(\varepsilon)-H(eV-\varepsilon)$ has the sign of
\begin{equation}
\varepsilon^2-(eV-\varepsilon)^2=2eV\left(\varepsilon-\frac{eV}{2}\right).
\end{equation}
If $\varepsilon<eV/2$, then $K(0)<0$, the root has $x>0$, and $V_C<0$. The other two cases follow in the same way. $\square$

If the left barrier moves with its terminal, $\varepsilon=aeV$, and the sign changes at $a=1/2$. Here $a$ is the difference between the fractions of the near and far side potentials that a barrier follows. For small $V$, (\ref{K}) gives
\begin{equation}
0=2gx+g'\big[\varepsilon^2-(eV-\varepsilon)^2\big]
=2gx-g'(eV)^2(1-2a),
\end{equation}
so (\ref{small}) is multiplied by $1-2a$.

\paragraph{Remark 2: fixed asymmetry and magnetic field.} A fabrication offset $\varepsilon=\varepsilon_0>0$ does not reverse with the bias. The proposition then gives $V_C>0$ for $0<eV<2\varepsilon_0$: an ordinary linear voltage division wins at low bias.

A magnetic field has a related effect, because reflection reverses the flux: for transmissions that do not depend on the bias, $T_{CL}(B)=T_{CR}(-B)$. Consider a three-site ring with a lead of hopping $t$ on each site, ring hopping of magnitude $t$ except $0.7t$ on the L--R bond, and energies 0, 0 and $0.3t$ on sites L, R and C. For negative hopping amplitudes as in Remark 1, an added flux phase of 1 rad around the path L$\to$R$\to$C$\to$L, $\mu_0=-0.7t$ and $k\theta=0.01t$, biases $eV=\pm0.02t$ give $eV_C=\mp0.0126t$. One polarity therefore gives a positive voltage.

\section{A central terminal that heats}

The theorems hold C at temperature $\theta$. Suppose instead that C is thermally isolated, so that its energy current must vanish too. Take equal transmissions, linear over the occupied window: $T=T_0(1+sE)$, with $E$ now measured from $\mu_0$. Let $q=2f_C-f_L-f_R$ and $M_n=\int E^nq\,dE$. Zero particle and energy currents require
\begin{equation}
M_0+sM_1=0,\qquad M_1+sM_2=0 .
\label{heat}
\end{equation}
Let $\Theta$ be the unit step. Integration by parts gives, for chemical potential $\mu$ and temperature $\theta$,
\begin{equation}
\int E^n[f(E-\mu)-\Theta(-E)]\,dE=\frac{1}{n+1}\int(\mu+\xi)^{n+1}[-f'(\xi)]\,d\xi .
\end{equation}
The odd moments of $-f'$ vanish and its second moment is $\pi^2(k\theta)^2/3$. Adding the three distributions, with $\theta_C$ for C,
\begin{align}
M_0&=2x,\nonumber\\
M_1&=x^2-(eV)^2+\tfrac{\pi^2k^2}{3}(\theta_C^2-\theta^2),\nonumber\\
M_2&=\tfrac23x\,(x^2+\pi^2k^2\theta_C^2).
\end{align}
Both conditions are met by
\begin{equation}
x=0,\qquad \theta_C^2=\theta^2+\frac{3e^2V^2}{\pi^2k^2}.
\end{equation}
Eliminating $M_1$ from (\ref{heat}) gives $M_0=s^2M_2$. Any other root needs $s^2(x^2+\pi^2k^2\theta_C^2)=3$, which lies outside the window where a positive linear $T$ can be assumed. Heating thus removes the rectified voltage for a linear transmission. For a curved one it need not do so.

\section{A GaAs junction at 4.2 K}

Let each side arm contain a saddle-shaped constriction, and assume that every electron passing it from the side terminal goes on into C. Both transmissions are then that of the constriction,
\begin{equation}
T(E)=\sum_{n=0}^{7}\frac{1}{1+\exp[-2\pi(E-\mu_0-n\hbar\omega_y)/\hbar\omega_x]} .
\end{equation}
The gate sets the first threshold at $\mu_0$. Take $\hbar\omega_x=1$ meV, $\hbar\omega_y=3$ meV and $k\theta=0.362$ meV. Every term rises with energy, so Theorem 1 applies if both barriers stay fixed.

At $V=1$ mV, $G(\mu_0-eV)=0.0294$ meV and $G(\mu_0+eV)=1.0314$ meV. Their mean is $0.5304$ meV, well above $G(\mu_0)=0.2774$ meV. Solving $G(\mu_C)=0.5304$ meV gives $\mu_C-\mu_0=0.408$ meV, hence $V_C=-0.408$ mV. Halving the energy step changes this by less than $10^{-8}$ mV.

The small-bias law uses $g=0.5004$ and $g'=0.6110$ per meV. At 1 mV it gives $-\frac12(0.6110/0.5004)=-0.611$ mV.

\begin{center}
\begin{tabular}{ccc}
$V$ (mV) & $V_C$ (mV) & small-bias law (mV)\\
0.25 & $-0.037$ & $-0.038$\\
0.50 & $-0.134$ & $-0.153$\\
1.00 & $-0.408$ & $-0.611$\\
2.00 & $-0.984$ & $-2.442$
\end{tabular}
\end{center}

At 1 mV the law overestimates the magnitude by 50\% of the full value. At 2 mV it even violates the bound $|V_C|<|V|$, while the full solution has $V_C/V=-0.49$.

These parameters are rough typical values for a clean GaAs electron layer. A density of $3\times10^{11}$ cm$^{-2}$ and mass $0.067m_e$ give a Fermi energy of 10.7 meV; with a mobility of $10^6$ cm$^2$/Vs the mean free path is about 9000 nm, against about 300 nm for the length of one constriction. A junction with two of them is longer, but still much shorter than this path. The mobility does not measure inelastic scattering, which is assumed to be weak. A rough Fermi-liquid estimate of the electron--electron scattering length for these parameters gives about 5 $\mu$m at 1 meV above the Fermi level, 1.6 $\mu$m at 2 meV and 0.5 $\mu$m at 4 meV, so the assumption becomes doubtful near the largest bias in the table. Real devices break the assumption of fixed barriers. At $V=1$ mV and $b=0$, trial fractions $a=0.25$, 0.50 and 0.75 give $V_C=-0.24$, 0 and $+0.29$ mV. The value $a=1/2$ is not exotic. If the voltage across each constriction drops equally on its two sides, the barrier follows half of its side terminal and half of C, so $a=b=1/2$, and the proposition gives $V_C=0$ at every bias. If gates pin the barrier so that it follows only half as much, $a=b=0.25$ and $V_C=-0.25$ mV at 1 mV. The table is therefore the limit of fully pinned barriers, not a prediction for a device. Finding $a$ and $b$ for a given layout requires an electrostatic calculation, which is not made here. Thermal isolation of C, with fixed barriers, changes $-0.41$ to $-0.23$ mV and raises C to 6.4 K.

Relative to $V_C$ itself, the effect of unequal constrictions is largest at low bias. With $\varepsilon_0=0.10$ meV, $V=+0.10$ mV gives $V_C=+0.006$ mV, inside the predicted positive range. At $V=+1$ and $-1$ mV the values are $-0.346$ and $-0.463$ mV. Their mean, $-0.405$ mV, is close to the symmetric result, so averaging over polarity removes most of this error here. A 10 M$\Omega$ voltmeter against the 113 $\mu$S conductance seen from C changes $V_C$ by about 0.09\% of its value.

\section*{Numbers as computed}
\begin{verbatim}
temperature: 4.2 K; k*theta: 0.3619 meV
saddle hbar*omega_x: 1.0 meV; hbar*omega_y: 3.0 meV
number of subbands summed: 8
T at mu0: 0.5000; thermal average g: 0.5004
slope g' at mu0: 0.6110 per meV
V = 0.10 mV: V_C = -0.00607 mV; small-bias law -0.00611 mV
V = 0.25 mV: V_C = -0.03680 mV; small-bias law -0.03816 mV
V = 0.50 mV: V_C = -0.13370 mV; small-bias law -0.15265 mV
V = 1.00 mV: V_C = -0.40781 mV; small-bias law -0.61060 mV
V = 2.00 mV: V_C = -0.98417 mV; small-bias law -2.44240 mV
The lines below are for V = 1 mV unless another V is given
G(mu0-eV): 0.02941 meV; G(mu0+eV): 1.03141 meV
mean of these: 0.53041 meV; G(mu0): 0.27735 meV
G(mu_C): 0.53041 meV; mu_C-mu0: 0.40781 meV
V_C change on halving energy step: 5.6e-17 mV
barrier fraction a = 0.25: V_C = -0.23727 mV
barrier fraction a = 0.50: V_C = -0.00000 mV
barrier fraction a = 0.75: V_C = 0.29418 mV
constriction offset eps0: 0.10 meV (thresholds differ by 0.20 meV)
with offset, V = +1 mV: V_C = -0.34597 mV
with offset, V = -1 mV: V_C = -0.46322 mV
mean over both polarities: -0.40460 mV
with offset, V = +0.10 mV: V_C = 0.00611 mV
thermally isolated C: V_C = -0.23204 mV, temperature 6.37 K
conductance seen from C: 113.47 uS
voltmeter resistance: 10 Mohm; relative loading error: 8.8e-04
rough density: 3.0e+11 cm^-2; mobility: 1.0e+06 cm2/Vs; mass: 0.067 m_e
Fermi energy in the wide regions: 10.72 meV
mean free path: 9037 nm; junction size: 300 nm
ratio size / mean free path: 0.033
sharp step, V = 4 mV: V_C/V = -0.4996
Lattice star, hopping t, eV = 0.5 t, k*theta = 0.02 t:
  mu0 = -t (T rising):  eV_C = -0.01351 t
  mu0 = +t (T falling): eV_C = 0.01351 t
Lattice triangle with flux phase 1 rad, k*theta = 0.01 t:
  eV = +0.02 t: eV_C = -0.012594 t
  eV = -0.02 t: eV_C = 0.012561 t
\end{verbatim}
